# Normal-Incidence Intersubband Absorption in (110) and (001) Silicon Wells: test program

```python
"""
Result under test: in a quantum well grown along z, light polarised in the
plane along a drives transitions between subbands 1 and 2 of a parabolic silicon valley
with velocity matrix element w_az <2|p_z|1>, where w is the inverse-mass tensor.
It vanishes for every valley of a (001) well; in a (110) well it is nonzero for
the [100] and [010] valleys when the light is polarised along x = [1-10].

Symbols (Hartree atomic units inside, engineering units in the output):
m_l, m_t  longitudinal and transverse valley masses
W         inverse-mass tensor in device axes x, y (in plane), z (growth)
L         well width, hard walls;  P, Z  matrices of p_z and z in the sine basis
f         oscillator strength referred to the free-electron mass
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
FIELD_AU = sc.physical_constants["atomic unit of electric field"][0]
LIGHT = 1 / sc.fine_structure
MEV = HARTREE * 1e3

# Chosen inputs: rough typical silicon values and a round geometry
m_l, m_t = 0.916, 0.19
width_nm, density_cm2, temperature = 6.0, 1e12, 300.0
half_width_meV, bias_MVcm = 10.0, 0.1
eps_si, oxide_barrier_eV, oxide_mass, alpha_eV = 11.7, 3.1, 0.5, 0.5

L = width_nm / BOHR_NM
density = density_cm2 * 1e-14 * BOHR_NM**2
kT = sc.k * temperature / sc.e / HARTREE
bias = bias_MVcm * 1e8 / FIELD_AU

# ---------- inverse-mass tensors from the valley dispersion ----------
s = 1 / np.sqrt(2)
axes = {"001": np.array([[s, s, 0], [-s, s, 0], [0, 0, 1.0]]),
        "110": np.array([[s, -s, 0], [0, 0, -1.0], [s, s, 0]])}
valleys = {"[100]": np.array([1.0, 0, 0]), "[010]": np.array([0, 1.0, 0]),
           "[001]": np.array([0, 0, 1.0])}


def valley_energy(k_crystal, axis):
    along = k_crystal @ axis
    return along**2 / (2*m_l) + (k_crystal @ k_crystal - along**2) / (2*m_t)


def inverse_mass(rotation, axis, h=0.01):
    """Hessian of the dispersion along the device axes, by differences."""
    W = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            for a in (1, -1):
                for b in (1, -1):
                    k = h * (a*rotation[i] + b*rotation[j])
                    W[i, j] += a*b*valley_energy(k, axis) / (4*h*h)
    return W


tensor = {}
for face, rotation in axes.items():
    assert np.allclose(rotation @ rotation.T, np.eye(3))
    assert np.isclose(np.linalg.det(rotation), 1)
    for name, axis in valleys.items():
        W = inverse_mass(rotation, axis)
        n = rotation @ axis
        formula = np.eye(3)/m_t + (1/m_l - 1/m_t)*np.outer(n, n)
        assert np.allclose(W, formula, atol=1e-9)
        tensor[face, name] = W

# ---------- hard-wall basis, matrices by quadrature ----------
NB = 60
nodes, weights = np.polynomial.legendre.leggauss(400)
z, wz = (nodes + 1)*L/2, weights*L/2
wave = np.arange(1, NB + 1)*np.pi/L
phi = np.sqrt(2/L)*np.sin(np.outer(wave, z))
dphi = np.sqrt(2/L)*wave[:, None]*np.cos(np.outer(wave, z))
P = -1j*(phi*wz) @ dphi.T
P = (P + P.conj().T)/2
Z = (phi*wz*z) @ phi.T


def solve(W, kx=0.0, ky=0.0, field=0.0):
    k = np.array([kx, ky])
    H = (np.diag(W[2, 2]*wave**2/2) + (W[:2, 2] @ k)*P + field*Z
         + (k @ W[:2, :2] @ k)/2*np.eye(NB))
    return np.linalg.eigh(H)


# ---------- selection rule at nonzero k in an asymmetric well ----------
kx, ky = 0.02, 0.013
largest_001 = 0.0
for (face, name), W in tensor.items():
    E0, U0 = solve(W, field=bias)
    z21 = abs(U0[:, 1].conj() @ Z @ U0[:, 0])
    p21 = (E0[1] - E0[0])*z21/W[2, 2]
    E, U = solve(W, kx, ky, bias)
    assert abs((E[1] - E[0])/(E0[1] - E0[0]) - 1) < 1e-3   # parallel subbands
    for a in (0, 1):
        velocity = (W[a, 0]*kx + W[a, 1]*ky)*np.eye(NB) + W[a, 2]*P
        v21 = abs(U[:, 1].conj() @ velocity @ U[:, 0])
        assert abs(v21 - abs(W[a, 2])*p21) < 1e-3*p21/m_t
        if face == "001":
            largest_001 = max(largest_001, v21/p21)
assert largest_001 < 1e-8

W = tensor["110", "[100]"]
W_other = tensor["110", "[010]"]
W_flat = tensor["110", "[001]"]
wxx, wxz, wzz = W[0, 0], W[0, 2], W[2, 2]
assert np.isclose(wxz, -W_other[0, 2]) and abs(wxz) > 1

# length picture: x_21 from the change of the eigenvectors with kx
dk = 1e-5
Ua, Ub = solve(W, kx)[1], solve(W, kx + dk)[1]
x21 = abs(Ua[:, 1].conj() @ Ub[:, 0])/dk
z21 = abs(Z[1, 0])
assert abs(x21/(abs(wxz/wzz)*z21) - 1) < 2e-3

# subband mass and sum rule, from energies and explicit sums
h = 0.01
curvature = (solve(W, h, field=bias)[0][0] + solve(W, -h, field=bias)[0][0]
             - 2*solve(W, field=bias)[0][0])/h**2
sub_inverse = wxx - wxz**2/wzz
assert abs(curvature/sub_inverse - 1) < 1e-3
E0, U0 = solve(W, field=bias)
v_all = wxz*(U0.conj().T @ P @ U0[:, 0])
strength_sum = np.sum(2*abs(v_all[1:])**2/(E0[1:] - E0[0]))
assert abs(strength_sum/(wxz**2/wzz) - 1) < 1e-3

# ---------- hard-wall transition ----------
E1 = wzz*np.pi**2/(2*L**2)
E21 = 3*E1
levels = solve(W)[0]
assert abs((levels[1] - levels[0])/E21 - 1) < 1e-9
p21 = abs(P[1, 0])
assert abs(p21/(8/(3*L)) - 1) < 1e-9
fx, fz = 2*(wxz*p21)**2/E21, 2*(wzz*p21)**2/E21

# ---------- time propagation through a weak x-polarised pulse ----------
NS = 12
period = 2*np.pi/E21
tau = 5*period
times = np.linspace(-6*tau, 6*tau, 4801)
dt = times[1] - times[0]
mid = (times[:-1] + times[1:])/2
A0 = 0.1/(abs(wxz)*p21*tau*np.sqrt(2*np.pi))


def vector_potential(t):
    return A0*np.exp(-t**2/(2*tau**2))*np.cos(E21*t)


def propagate(W):
    H0 = np.diag(W[2, 2]*wave[:NS]**2/2)
    H = H0 + W[0, 2]*vector_potential(mid)[:, None, None]*P[:NS, :NS]
    energies, vectors = np.linalg.eigh(H)
    psi = np.zeros(NS, complex)
    psi[0] = 1
    dipole = []
    for e, u in zip(energies, vectors):
        psi = u @ (np.exp(-1j*e*dt)*(u.conj().T @ psi))
        dipole.append((psi.conj() @ Z[:NS, :NS] @ psi).real - L/2)
    return (psi.conj() @ H0 @ psi).real - H0[0, 0], np.array(dipole)


gain, dipole_a = propagate(W)
gain_other, dipole_b = propagate(W_other)
E_field = -np.diff(vector_potential(times))/dt
spectrum = abs(np.sum(E_field*np.exp(1j*E21*mid))*dt)
gain_formula = fx*spectrum**2/2
assert abs(gain/gain_formula - 1) < 0.01
assert abs(gain_other/gain - 1) < 1e-6
assert max(abs(dipole_a)) > 1e-3*L
dipole_rest = max(abs(dipole_a + dipole_b))/max(abs(dipole_a))
assert dipole_rest < 1e-6

# ---------- populations of the valleys at the working temperature ----------
dos_tilted = 4*np.sqrt(m_t/sub_inverse)/np.pi
dos_flat = 2*np.sqrt(m_l*m_t)/np.pi
ladder = np.arange(1, 7)**2
E_tilted, E_flat = E1*ladder, W_flat[2, 2]*np.pi**2/(2*L**2)*ladder


def populations(mu):
    return (dos_tilted*kT*np.logaddexp(0, (mu - E_tilted)/kT),
            dos_flat*kT*np.logaddexp(0, (mu - E_flat)/kT))


mu = brentq(lambda m: sum(map(np.sum, populations(m))) - density, -1, 1,
            xtol=1e-14)
N_tilted, N_flat = populations(mu)
assert abs((N_tilted.sum() + N_flat.sum())/density - 1) < 1e-8
active = N_tilted[0] - N_tilted[1]
peak = 2*np.pi*fx*active/(LIGHT*half_width_meV/MEV)

# ---------- sizes of neglected effects ----------
V_ox = oxide_barrier_eV/HARTREE


def wall_mismatch(k, odd):
    kappa = np.sqrt(2*oxide_mass*(V_ox - wzz*k*k/2))
    c, d = np.cos(k*L/2), np.sin(k*L/2)
    inside = -wzz*k*c if odd else wzz*k*d
    return inside - kappa/oxide_mass*(d if odd else c)


k1 = brentq(wall_mismatch, 1e-9, np.pi/L, args=(False,))
k2 = brentq(wall_mismatch, np.pi/L, 2*np.pi/L, args=(True,))
E21_leaky = wzz*(k2**2 - k1**2)/2

alpha = alpha_eV*HARTREE
bent = (np.sqrt(1 + 4*alpha*E_tilted[:2]) - 1)/(2*alpha)
E21_nonparabolic = bent[1] - bent[0]

distance = abs(z[:, None] - z[None, :])
n1, n2 = phi[0]**2, phi[1]**2
hartree = -2*np.pi*density/eps_si*(distance @ (wz*n1))
shift_hartree = np.sum(wz*(n2 - n1)*hartree)
image = (eps_si - 1)/(eps_si + 1)/(4*eps_si)*(1/z + 1/(L - z))
shift_image = np.sum(wz*(n2 - n1)*image)

pair = wz*phi[0]*phi[1]
coulomb_length = -0.5*pair @ distance @ pair
assert abs(coulomb_length/(5*L/(9*np.pi**2)) - 1) < 1e-3
E_depol = np.sqrt(E21**2 + 8*np.pi*E21*active*coulomb_length/eps_si)

W001 = tensor["001", "[001]"]
_, U = solve(W001, field=bias)
K21 = abs(U[:, 1].conj() @ (W001[2, 2]*wave**2/2*U[:, 0]))
v_leak = 2*alpha*np.sqrt(m_t*kT)/m_t*K21
leak_ratio = (v_leak/(wxz*p21))**2
wavelength_um = sc.h*sc.c/(E21*HARTREE*sc.e)*1e6
film_phase = np.pi*(eps_si - 1)*width_nm*1e-3/wavelength_um

# ---------- output ----------
print(f"longitudinal, transverse mass (m0): {m_l:.3f}, {m_t:.3f}")
print(f"well width (nm): {width_nm:.1f}")
print(f"electron density (cm^-2): {density_cm2:.1e}")
print(f"temperature (K): {temperature:.0f}; kT (meV): {kT*MEV:.2f}")
print(f"line half width at half maximum (meV): {half_width_meV:.1f}")
for (face, name), T in tensor.items():
    a, b, c = T[0, 2] + 0.0, T[1, 2] + 0.0, T[2, 2]
    a, b = (0.0 if abs(v) < 1e-9 else v for v in (a, b))
    print(f"({face}) {name} w_xz, w_yz, w_zz (1/m0): "
          f"{a:.3f}, {b:.3f}, {c:.3f}")
print(f"(110) tilted valley w_xx (1/m0): {wxx:.3f}")
print(f"(110) tilted valley confinement mass (m0): {1/wzz:.3f}")
print(f"(110) tilted subband mass along x (m0): {1/sub_inverse:.3f}")
print(f"sideways ratio |w_xz/w_zz|: {abs(wxz/wzz):.3f}")
print(f"tilted valleys E1, E2 (meV): {E1*MEV:.1f}, {4*E1*MEV:.1f}")
print(f"[001] valleys E1 (meV): {E_flat[0]*MEV:.1f}")
print(f"transition energy E21 (meV): {E21*MEV:.1f}")
print(f"transition wavelength (um): {wavelength_um:.2f}")
print(f"|<2|p_z|1>|/hbar (1/nm): {p21/BOHR_NM:.4f}")
print(f"|z_21|, |x_21| (nm): {z21*BOHR_NM:.3f}, {x21*BOHR_NM:.3f}")
print(f"oscillator strengths f_x, f_z: {fx:.3f}, {fz:.3f}")
print(f"strength ratio f_x/f_z: {fx/fz:.3f}")
print(f"sum of f_x over final states, biased well: {strength_sum:.3f}")
print(f"pulse energy gain, propagation/formula: {gain/gain_formula:.4f}")
print(f"summed z dipole of both families/one family: {dipole_rest:.1e}")
print(f"share of electrons in tilted valleys: {N_tilted.sum()/density:.3f}")
print(f"share in tilted subband 1: {N_tilted[0]/density:.3f}")
print(f"share in tilted subband 2: {N_tilted[1]/density:.4f}")
print(f"peak absorption, x-polarised (percent): {100*peak:.3f}")
print(f"peak absorption, unpolarised (percent): {50*peak:.3f}")
print(f"oxide barrier (eV), mass (m0): {oxide_barrier_eV}, {oxide_mass}")
print(f"E21 with oxide leakage (meV): {E21_leaky*MEV:.1f}")
print(f"nonparabolicity (1/eV): {alpha_eV}")
print(f"E21, isotropic nonparabolic model, no in-plane k (meV): {E21_nonparabolic*MEV:.1f}")
print(f"relative permittivity of silicon: {eps_si}")
print(f"E21 shift by band bending, symmetric outer countercharge (meV): {shift_hartree*MEV:.2f}")
print(f"E21 shift by nearest images, air (meV): {shift_image*MEV:.2f}")
print(f"depolarisation shift, z light (meV): {(E_depol-E21)*MEV:.2f}")
print(f"phase added by the film relative to air (rad): {film_phase:.4f}")
print(f"bias for the (001) estimate (MV/cm): {bias_MVcm}")
print(f"(001)/(110) squared velocity, isotropic nonparabolic model: {leak_ratio:.1e}")
print("PASS")
```

It prints:

```
longitudinal, transverse mass (m0): 0.916, 0.190
well width (nm): 6.0
electron density (cm^-2): 1.0e+12
temperature (K): 300; kT (meV): 25.85
line half width at half maximum (meV): 10.0
(001) [100] w_xz, w_yz, w_zz (1/m0): 0.000, 0.000, 5.263
(001) [010] w_xz, w_yz, w_zz (1/m0): 0.000, 0.000, 5.263
(001) [001] w_xz, w_yz, w_zz (1/m0): 0.000, 0.000, 1.092
(110) [100] w_xz, w_yz, w_zz (1/m0): -2.086, 0.000, 3.177
(110) [010] w_xz, w_yz, w_zz (1/m0): 2.086, 0.000, 3.177
(110) [001] w_xz, w_yz, w_zz (1/m0): 0.000, 0.000, 5.263
(110) tilted valley w_xx (1/m0): 3.177
(110) tilted valley confinement mass (m0): 0.315
(110) tilted subband mass along x (m0): 0.553
sideways ratio |w_xz/w_zz|: 0.656
tilted valleys E1, E2 (meV): 33.2, 132.8
[001] valleys E1 (meV): 55.0
transition energy E21 (meV): 99.6
transition wavelength (um): 12.45
|<2|p_z|1>|/hbar (1/nm): 0.4444
|z_21|, |x_21| (nm): 1.081, 0.709
oscillator strengths f_x, f_z: 1.315, 3.052
strength ratio f_x/f_z: 0.431
sum of f_x over final states, biased well: 1.369
pulse energy gain, propagation/formula: 0.9992
summed z dipole of both families/one family: 4.4e-12
share of electrons in tilted valleys: 0.784
share in tilted subband 1: 0.767
share in tilted subband 2: 0.0167
peak absorption, x-polarised (percent): 0.345
peak absorption, unpolarised (percent): 0.172
oxide barrier (eV), mass (m0): 3.1, 0.5
E21 with oxide leakage (meV): 84.9
nonparabolicity (1/eV): 0.5
E21, isotropic nonparabolic model, no in-plane k (meV): 92.3
relative permittivity of silicon: 11.7
E21 shift by band bending, symmetric outer countercharge (meV): -2.94
E21 shift by nearest images, air (meV): 5.85
depolarisation shift, z light (meV): 3.84
phase added by the film relative to air (rad): 0.0162
bias for the (001) estimate (MV/cm): 0.1
(001)/(110) squared velocity, isotropic nonparabolic model: 2.0e-04
PASS
```
